\section{Response of the gap coefficient to changed conditions}

A gap $E_g$ depends on temperature $T$ and volume $V$. Define
\begin{equation}
\alpha_V=\frac1V\left(\frac{\partial V}{\partial T}\right)_P,\qquad
B=-V\left(\frac{\partial P}{\partial V}\right)_T,\qquad
a_V=\left(\frac{\partial E_g}{\partial\ln V}\right)_T .
\end{equation}
The chain rule for $E_g(T,V(T,P))$ gives $a_V=-B(\partial E_g/\partial P)_T$ and
\begin{equation}
\left(\frac{\partial E_g}{\partial T}\right)_P=\left(\frac{\partial E_g}{\partial T}\right)_V+S,\qquad
S=\alpha_V a_V=-\alpha_V B\left(\frac{\partial E_g}{\partial P}\right)_T .
\end{equation}
For a cubic crystal with linear expansion coefficient $\alpha_L$, $\alpha_V=3\alpha_L$. For general strain $\varepsilon_{ij}$ the implicit term is
\begin{equation}
S=\sum_{ij}\frac{\partial E_g}{\partial\varepsilon_{ij}}\,\frac{d\varepsilon_{ij}}{dT},
\end{equation}
where the sum runs over all nine components and the other term is taken at fixed strain. In a free crystal $d\varepsilon_{ij}/dT=\alpha_{ij}$.

\paragraph{Reference state.} A model zinc-blende semiconductor has a direct gap at $\Gamma$ and these assumed parameters: $(\partial E_g/\partial P)_T=$ 0.11~eV/GPa, $B=$ 75~GPa, $\alpha_L=$ 6 × 10⁻⁶~K$^{-1}$ and $(\partial E_g/\partial T)_V=$ −0.30~meV/K. Then $a_V=$ −8.25~eV, $S=$ -0.1485~meV/K, and the coefficient at constant pressure is -0.4485~meV/K.

\paragraph{Question.} How does the total coefficient $dE_g/dT$ shift under each change below, all other listed parameters being held?
\begin{enumerate}
\item The crystal is heated at constant volume.
\item $B$ is raised to 90~GPa.
\item The pressure coefficient becomes −0.02~eV/GPa.
\item The crystal is an initially unstressed (001) film, free along its normal and clamped in plane by a rigid substrate that does not expand.
\end{enumerate}

\paragraph{Reasoning.}
\begin{enumerate}
\item Expansion narrows the gap, since $a_V<0$. Without expansion the shift is positive, of size $|S|$.
\item At fixed pressure coefficient, a larger $B$ makes $a_V$ more negative. The shift is negative, one fifth of $|S|$. Had $a_V$ been held instead, $S$ would not change.
\item Expansion now widens the gap. The shift is positive and exceeds that of case 1, because a narrowing is lost and a widening is added.
\item The film expands less in volume than a free crystal, but still expands. The shift is positive and smaller than in case 1.
\end{enumerate}

\paragraph{Calculation.}
\begin{enumerate}
\item The shift is $-S=+$0.1485~meV/K. Equivalently, the pressure rises at the rate $(\partial P/\partial T)_V=\alpha_V B=$ 1.35~MPa/K, and this rate times the pressure coefficient gives the same shift.
\item $S$ becomes -0.1782~meV/K, a shift of -0.0297~meV/K.
\item $S$ becomes $+$0.0270~meV/K, a shift of $+$0.1755~meV/K. The total, -0.2730~meV/K, remains negative.
\item Take the gap from the conduction edge, degenerate in spin alone, to the mean of the two valence doublets into which the strain splits the $\Gamma_8$ quartet. To first order, cubic symmetry lets both energies depend on strain through its trace alone, so $\partial E_g/\partial\varepsilon_{ij}=a_V\delta_{ij}$. Zero normal stress requires
\begin{equation}
C_{11}\left(\frac{d\varepsilon_{zz}}{dT}-\alpha_L\right)-2C_{12}\alpha_L=0,
\end{equation}
where $C_{11}$ and $C_{12}$ are isothermal elastic constants. With $\varepsilon_{xx}=\varepsilon_{yy}=0$,
\begin{equation}
S_{\rm film}=a_V\alpha_L\left(1+\frac{2C_{12}}{C_{11}}\right)
=\frac S3\left(1+\frac{2C_{12}}{C_{11}}\right).
\end{equation}
Elastic stability, $C_{11}>C_{12}$ and $C_{11}+2C_{12}>0$, puts $S_{\rm film}/S$ between 0 and 1, as reasoned. For an assumed $C_{12}/C_{11}=$ 0.4, $S_{\rm film}=$ -0.0891~meV/K, a shift of $+$0.0594~meV/K.
\end{enumerate}